# Averaged Radiative Lifetime of Hydrogen Shells and the 4.5-Power Law

## Problem

A hydrogen atom is in shell \(n\), with all \(n^2\) orbital states equally populated. It decays by spontaneous electric-dipole emission. Relativity, nuclear recoil, absorption and other multipoles are left out.

Define the averaged rate and lifetime by
\[
A_n=\sum_{l=0}^{n-1}\frac{2l+1}{n^2}A_{nl},\qquad \tau_n=\frac1{A_n}.
\]

(a) Derive the semiclassical (Kramers) rate from \(n\) to a lower shell \(n'\).

(b) Sum it over \(n'\) and find how \(\tau_n\) grows at large \(n\).

(c) Lifetimes at moderate \(n\) are well described by \(\tau_n\propto n^{4.5}\). Explain why, and say where this law fails.

(d) How does the arithmetic mean of the separate lifetimes \(1/A_{nl}\) grow?

## Solution

**What the average means.** If the sublevels have populations \(N_{nl}\), the shell loses atoms at the rate \(\sum_l A_{nl}N_{nl}\). For equal population per state this is \(A_n\) times the total population. Thus \(\tau_n\) is the decay time of a shell whose sublevels are kept mixed, for instance by fast collisions. Without mixing it describes the initial decay.

### (a) The rate between shells

In the orbit calculation \(m=e=\hbar=1\), so that \(c=1/\alpha\), with \(\alpha=e^2/\hbar c\) in Gaussian units. A photon of frequency \(\omega\gg n^{-3}\), far above the orbital frequency, is emitted mainly near the nucleus on an elongated orbit. There the orbit of angular momentum \(L\) is nearly the parabola \(r=L^2/(1+\cos\theta)\). With \(\sigma=\tan(\theta/2)\),
\[
r=\tfrac12L^2(1+\sigma^2),\quad x=\tfrac12L^2(1-\sigma^2),\quad y=L^2\sigma .
\]
Since \(\dot\theta=2\dot\sigma/(1+\sigma^2)\), the condition \(r^2\dot\theta=L\) becomes \(\tfrac12L^3(1+\sigma^2)\dot\sigma=1\), and hence
\[
t=\tfrac12L^3\left(\sigma+\tfrac13\sigma^3\right).
\]

Larmor's power is \(2a^2/(3c^3)\). With \(v_\omega=\int \mathbf v\,e^{i\omega t}dt\) and \(|a_\omega|=\omega|v_\omega|\), Parseval's theorem gives the energy per unit frequency radiated in one passage:
\[
\frac{dE}{d\omega}=\frac{2\omega^2}{3\pi c^3}|v_\omega|^2 .
\]
Here \(\mathbf v\,dt=(dx,dy)=L^2(-\sigma,1)\,d\sigma\). Put \(\xi=\omega L^3/3\), so that \(\omega t=\tfrac32\xi(\sigma+\sigma^3/3)\). The integral representations of the modified Bessel functions are
\[
\int_{-\infty}^{\infty}e^{i\omega t}d\sigma=\frac{2}{\sqrt3}K_{1/3}(\xi),\qquad
\int_{-\infty}^{\infty}\sigma e^{i\omega t}d\sigma=\frac{2i}{\sqrt3}K_{2/3}(\xi).
\]
Both were tested numerically at three values of \(\xi\). Therefore \(|v_\omega|^2=\tfrac43L^4(K_{1/3}^2+K_{2/3}^2)\) and
\[
\frac{dE}{d\omega}=\frac{8\omega^2L^4}{9\pi c^3}\left[K_{1/3}^2(\xi)+K_{2/3}^2(\xi)\right].
\]

Equal population gives \(L\) the weight \(2L\,dL/n^2\), and a passage occurs once per Kepler period \(2\pi n^3\). The important values are \(L\sim\omega^{-1/3}\ll n\), so the upper limit may be taken to infinity. From \(d\xi=\omega L^2dL\) and \(L^3=3\xi/\omega\) follows \(\omega^2L^5dL=3\xi\,d\xi\). The mean power per unit frequency is then
\[
P_\omega=\frac{8}{3\pi^2c^3n^5}\,J,\qquad J=\int_0^\infty\xi\left(K_{1/3}^2+K_{2/3}^2\right)d\xi .
\]

To find \(J\), use
\[
K_{1/3}'=-K_{2/3}-\frac{K_{1/3}}{3\xi},\qquad K_{2/3}'=-K_{1/3}-\frac{2K_{2/3}}{3\xi}.
\]
In the derivative of \(\xi K_{1/3}K_{2/3}\) the terms without a factor \(\xi\) cancel, because \(1-\tfrac13-\tfrac23=0\). What remains is \(-\xi(K_{1/3}^2+K_{2/3}^2)\). The product vanishes at infinity, so \(J\) is its value at zero. With \(K_\nu\to\tfrac12\Gamma(\nu)(2/\xi)^\nu\),
\[
J=\tfrac12\Gamma(\tfrac13)\Gamma(\tfrac23)=\frac{\pi}{2\sin(\pi/3)}=\frac{\pi}{\sqrt3},
\qquad
P_\omega=\frac{8}{3\sqrt3\,\pi c^3n^5}.
\]
The power spectrum is flat.

The lower levels \(-1/(2n'^2)\) have spacing \(1/n'^3\). Assigning this frequency interval to shell \(n'\) gives \(\omega A_{nn'}=P_\omega/n'^3\). With \(\omega=(n^2-n'^2)/(2n^2n'^2)\), and the factor \(c^{-3}=\alpha^3\) multiplied by the atomic unit of rate \(me^4/\hbar^3\),
\[
A_{nn'}=\frac{C}{n^3n'(n^2-n'^2)},\qquad
C=\frac{16}{3\sqrt3\,\pi}\frac{me^{10}}{\hbar^6c^3}=1.5746\times10^{10}\ \mathrm{s^{-1}} .
\]

Two conditions were used. The photon energy must be small compared with the kinetic energy near the nucleus, of order \(L^{-2}\sim\omega^{2/3}\), which requires \(\omega\ll1\) and so \(n'\gg1\). The condition \(\omega\gg n^{-3}\) requires \(n-n'\gg1\). The sum below also includes the two ends, where these conditions fail, so its accuracy has to be checked.

### (b) The sum over lower shells

Partial fractions give
\[
\frac{n^2}{n'(n^2-n'^2)}=\frac1{n'}+\frac{n'}{n^2-n'^2}
=\frac1{n'}+\frac12\left[\frac1{n-n'}-\frac1{n+n'}\right].
\]
Let \(H_k=\sum_{j=1}^k1/j\). Summed over \(n'=1,\dots,n-1\), the three fractions \(1/n'\), \(1/(n-n')\) and \(1/(n+n')\) give \(H_{n-1}\), \(H_{n-1}\) and \(H_{2n-1}-H_n\). Thus
\[
A_n=\frac{C}{n^5}\Lambda(n),\qquad
\Lambda(n)=\tfrac32H_{n-1}+\tfrac12H_n-\tfrac12H_{2n-1}.
\]
For large \(n\), \(H_n=\ln n+\gamma+1/(2n)+O(n^{-2})\), where \(\gamma\) is Euler's constant. Subtracting the last term of each sum gives \(H_{n-1}=\ln n+\gamma-1/(2n)+\dots\) and \(H_{2n-1}=\ln2n+\gamma-1/(4n)+\dots\). The \(1/n\) terms add to \(-\tfrac34+\tfrac14+\tfrac18=-\tfrac38\), so
\[
\Lambda(n)=\tfrac32\ln n+\tfrac32\gamma-\tfrac12\ln2-\frac{3}{8n}+O(n^{-2}),
\]
with \(\tfrac32\gamma-\tfrac12\ln2=0.5192\). To leading order
\[
\boxed{\;\tau_n\simeq\frac{2}{3C}\,\frac{n^5}{\ln n}=4.234\times10^{-11}\ \mathrm{s}\;\frac{n^5}{\ln n}\;}
\]

The coefficient \(\tfrac32\) follows from the flat spectrum. In atomic units \(P_\omega=C/(2n^5)\), and the number of photons per unit time is \(\int P_\omega\,d\omega/\omega\) between \(\omega\sim n^{-3}\) and \(\omega\sim1\). This gives \((C/2n^5)\ln n^3\). Deep shells, through \(\sum1/n'\), supply \(\ln n\), and shells near \(n\) supply \(\tfrac12\ln n\).

**Check against quantum rates.** Dipole rates calculated from the hydrogen wavefunctions, within the stated model, define a bracket \(\Lambda_q=n^5A_n/C\). The ratio of quantum to Kramers rate, the Gaunt factor, is 0.797 for \(80\to1\), 0.977 for \(80\to30\) and 0.779 for \(80\to79\). The Kramers rates are therefore too large by a noticeable amount at both ends.

The difference \(\Lambda-\Lambda_q\) is 0.607, 0.629, 0.639 and 0.644 at \(n=10,20,40,80\). Its increments roughly halve at each doubling, which indicates a finite limit. Between \(n=40\) and 80 the slope of \(\Lambda_q\) in \(\ln n\) is 1.4997. The numerical evidence is thus that the Gaunt factors change the constant and leave the coefficient \(\tfrac32\) intact:
\[
\Lambda_q(n)\approx\tfrac32\ln n-0.13\qquad(n\gtrsim40).
\]

### (c) Where the power 4.5 comes from

The local exponent of \(\tau_n=n^5/(C\Lambda)\) is
\[
\nu(n)=\frac{d\ln\tau_n}{d\ln n}=5-\frac{d\ln\Lambda}{d\ln n}.
\]
Write \(\Lambda\approx\tfrac32\ln(\kappa n)\), dropping the \(1/n\) term. Then \(d\ln\Lambda/d\ln n=1/\ln(\kappa n)\) and
\[
\nu(n)\approx5-\frac1{\ln(\kappa n)} .
\]
This equals 4.5 when \(\ln(\kappa n)=2\), or \(n=e^2/\kappa\).

For the Kramers sum \(\kappa=e^\gamma/2^{1/3}=1.414\), which gives \(n\approx5.2\). The neglected terms shift the crossing upward: the first integer with a centred slope above 4.5 is 7. For the quantum rates \(\kappa\approx e^{-0.13/1.5}\approx0.92\), which gives \(n\approx8\). The calculated slope there is 4.499.

In the table \(\nu\) is the slope of the quantum \(\ln\tau_n\) between \(n-1\) and \(n+1\).

| \(n\) | \(\Lambda\) | \(\Lambda_q\) | quantum \(\tau_n\) (s) | \(\nu\) |
|---|---|---|---|---|
| 5 | 2.852 | 2.295 | \(8.65\times10^{-8}\) | 4.34 |
| 8 | 3.589 | 2.994 | \(6.95\times10^{-7}\) | 4.50 |
| 15 | 4.556 | 3.934 | \(1.226\times10^{-5}\) | 4.62 |
| 30 | 5.608 | 4.973 | \(3.103\times10^{-4}\) | 4.70 |

A single power fits well because the exponent changes slowly: \(d\nu/d\ln n=1/\ln^2(\kappa n)\), which is \(\tfrac14\) where \(\nu=4.5\). The window \(n=5\) to 15 has half-width \(\tfrac12\ln3=0.55\) in \(\ln n\). At its edges \(\ln\tau_n\) departs from the central tangent by about \(\tfrac12\cdot\tfrac14\cdot0.55^2=0.04\). A fitted line shares this departure between centre and edges, leaving about 2%. The actual least-squares fit to the quantum lifetimes has exponent 4.517 and a largest misfit of 2.5%.

The law is therefore a local approximation, and its exponent depends on the window. Between \(n=40\) and 80 the mean exponent is already 4.746, and the limit 5 is approached only as \(1/\ln n\). Extrapolated to \(n=80\), the fit gives 23.2 ms, while the quantum value is 32.3 ms. The fit is 28% too short relative to the latter.

### (d) The arithmetic mean of the lifetimes

Integrate the photon number of one passage over frequency at fixed \(L\). With \(\omega=3\xi/L^3\),
\[
\int\frac{1}{\omega}\frac{dE}{d\omega}d\omega
=\frac{8L^4}{9\pi c^3}\,\frac{9}{L^6}\,J=\frac{8}{\sqrt3\,c^3L^2}.
\]
Dividing by the period \(2\pi n^3\) gives, for \(1\ll L\ll n\),
\[
A(L)\approx\frac{4}{\sqrt3\,\pi c^3n^3L^2}.
\]
Averaging this rate with \(2L\,dL/n^2\) produces \(\int dL/L\), with equal contributions from equal intervals of \(\ln L\). The result, \(8\ln n/(\sqrt3\pi c^3n^5)\), agrees with (b).

The lifetime \(1/A(L)\) instead grows as \(n^3L^2\), and its average contains \(\int L^3dL\), dominated by \(L\sim n\). The formula for \(A(L)\) was derived for \(L\ll n\), and at \(L=n\) it is about 10% too high: it gives \(0.735/(c^3n^5)\), while for a circular orbit Larmor's power \(2/(3c^3n^8)\) divided by \(\omega=n^{-3}\) gives \(0.667/(c^3n^5)\). The growth with \(n\) follows from scaling alone. At fixed \(L/n\) the orbits have the same shape, frequencies scale as \(n^{-3}\) and dipoles as \(n^2\). The rate \(\propto\omega^3d^2\) then scales as \(n^{-5}\). The arithmetic mean therefore grows as \(n^5\), without a logarithm. The quantum rates give an exponent of 5.000 between \(n=40\) and 80. At \(n=2\) this mean is infinite, because 2s has no dipole decay in this model.

## Numbers for \(n=30\)

Here \(n^5=2.43\times10^7\), so \(C/n^5=648\ \mathrm{s^{-1}}\).

- Kramers sum: \(A_{30}=648\times5.608=3634\ \mathrm{s^{-1}}\), so \(\tau_{30}=0.275\) ms.
- Quantum dipole rates: \(A_{30}=648\times4.973=3222\ \mathrm{s^{-1}}\), so \(\tau_{30}=0.310\) ms.
- Leading logarithm: \(\tfrac32\ln30=5.102\), so \(\tau_{30}=0.302\) ms.

Relative to the quantum value, the Kramers sum is 11% short and the leading logarithm 2.5% short. The cruder formula comes closer because the Gaunt corrections nearly cancel the constant 0.519, leaving \(-0.13\).

Of all decays, 16.0% go directly to \(n'=1\) and 8.2% to \(n'=29\); the rest are spread over the shells between. The arithmetic mean of the lifetimes is 1.12 ms, 3.6 times \(\tau_{30}\), so the kind of average must be stated with any quoted lifetime. The numerical output lists further shells.

## Calculated quantities

```
alpha^3 / atomic time = 1.60650e+10 1/s
C in that unit = 0.98014;  C = 1.57460e+10 1/s
flat power density * n^5 (alpha^3 a.u.): formula 0.49007
  by quadrature, omega=0.003 a.u.: 0.49007
  by quadrature, omega=0.1 a.u.:   0.49007
Kramers constant 3/2 gamma - 1/2 ln 2 = 0.5192
kappa = 1.4136;  exp(2)/kappa = 5.23
n, bracket Kramers, bracket exact, tau Kramers (s), tau exact (s)
  2  1.3333  0.9554 1.5242e-09 2.1271e-09
  3  2.0250  1.5418 7.6210e-09 1.0009e-08
  5  2.8522  2.2946 6.9583e-08 8.6492e-08
  8  3.5891  2.9941 5.7982e-07 6.9504e-07
 10  3.9341  3.3274 1.6143e-06 1.9086e-06
 15  4.5556  3.9341 1.0586e-05 1.2259e-05
 20  4.9937  4.3651 4.0697e-05 4.6558e-05
 30  5.6084  4.9728 2.7517e-04 3.1034e-04
 40  6.0431  5.4042 1.0761e-03 1.2034e-03
 80  7.0876  6.4437 2.9362e-02 3.2296e-02
Gaunt factors (exact rate / Kramers rate), n=80 to n':
  n'= 1: 0.7973
  n'= 5: 0.9354
  n'=30: 0.9769
  n'=50: 0.9751
  n'=75: 0.9241
  n'=79: 0.7785
slope of exact bracket in ln n, 40 to 80: 1.4997
exact bracket - 3/2 ln n at n=40: -0.1292
exact bracket - 3/2 ln n at n=80: -0.1293
local exponent: n, Kramers sum, exact rates, 5-1/ln(kappa n)
  3 4.096 3.960 4.308
  5 4.433 4.342 4.489
  8 4.566 4.499 4.588
 10 4.607 4.549 4.622
 15 4.665 4.619 4.673
 20 4.696 4.657 4.701
 30 4.730 4.698 4.733
exponent of exact tau, 40 to 80: 4.746
first n with exponent > 4.5: Kramers 7, exact 9
power fit n=5..15: exact 4.517, Kramers 4.580
largest misfit of exact power fit: 2.5 %
fit extrapolated to n=80: 2.3152e-02 s, ratio to exact 0.717
n=30 tau from leading logarithm alone: 3.0249e-04 s
n=30 exact branching to n'=1: 0.1605
n=30 exact branching to n'=29: 0.0823
n=30 arithmetic mean of lifetimes: 1.1242e-03 s
exponent of arithmetic mean, 40 to 80: 5.000
```
